# The g factor of a Dirac 1s electron: a numerical check

```python
"""Bound-electron g factor of the Dirac 1s state, point nucleus, no QED.

Result under test: g = (2/3)(1 + 2*gamma), gamma = sqrt(1 - x^2), x = Z*alpha,
with g defined by the linear Zeeman energy g * mu_B * B * m_j.
Also tested: g = (2/3)(1 + 2<beta>) in a non-Coulomb central potential, and
the expansion g = 2 - (2/3) x^2 - (1/6) x^4 - ...
Units inside: hbar = c = m = e = 1 (length: reduced Compton wavelength),
so mu_B = 1/2. The electron has charge -1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function, roots_genlaguerre

fine = const.fine_structure
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
zero2 = np.zeros((2, 2))
alpha = np.array([np.block([[zero2, s], [s, zero2]]) for s in pauli])
beta = np.diag([1.0, 1.0, -1.0, -1.0])


def breit_g(x):
    return 2 / 3 * (1 + 2 * np.sqrt(1 - x**2))


def spinors(x, pos):
    """1s spinors at pos (3, N); result (2, 4, N), first index m_j = +1/2, -1/2."""
    gam = np.sqrt(1 - x**2)
    ratio = x / (1 + gam)
    r = np.sqrt(np.sum(pos**2, axis=0))
    norm2 = (2 * x)**(2 * gam + 1) / ((1 + ratio**2) * gamma_function(2 * gam + 1))
    upper = np.sqrt(norm2 / (4 * np.pi)) * r**(gam - 1) * np.exp(-x * r)
    sigma_r = np.einsum('kab,kn->abn', pauli, pos / r)
    out = np.zeros((2, 4, r.size), complex)
    for s in range(2):
        out[s, s] = upper
        out[s, 2:] = 1j * ratio * upper * sigma_r[:, s]
    return out


def quadrature_grid(x):
    """Points and weights for three-dimensional integrals over 1s densities."""
    gam = np.sqrt(1 - x**2)
    t, wt = roots_genlaguerre(14, 2 * gam)
    r = t / (2 * x)
    wr = wt * np.exp(t) * t**(-2 * gam) * r**2 / (2 * x)
    c, wc = np.polynomial.legendre.leggauss(6)
    phi = 2 * np.pi * np.arange(8) / 8
    R, C, P = np.meshgrid(r, c, phi, indexing='ij')
    S = np.sqrt(1 - C**2)
    pos = np.array([R * S * np.cos(P), R * S * np.sin(P), R * C]).reshape(3, -1)
    weight = np.einsum('i,j,k->ijk', wr, wc, np.full(8, 2 * np.pi / 8)).ravel()
    return pos, weight


def quadrature_results(x):
    """Norm matrix, Zeeman matrices per unit field in two gauges, <beta>, <r>."""
    pos, weight = quadrature_grid(x)
    psi = spinors(x, pos)
    none = np.zeros(pos.shape[1])
    symmetric = np.array([-pos[1] / 2, pos[0] / 2, none])
    landau = np.array([none, pos[0], none])
    overlap = np.einsum('ian,jan,n->ij', psi.conj(), psi, weight)
    zeeman = []
    for vector_potential in (symmetric, landau):
        operator = np.einsum('kab,kn->abn', alpha, vector_potential)
        op_psi = np.einsum('abn,jbn->jan', operator, psi)
        zeeman.append(np.einsum('ian,jan,n->ij', psi.conj(), op_psi, weight))
    density = np.abs(psi[0])**2
    mean_beta = np.sum(np.diag(beta)[:, None] * density * weight)
    mean_r = np.sum(density * weight * np.sqrt(np.sum(pos**2, axis=0)))
    return overlap, zeeman, mean_beta, mean_r


def g_from_matrix(matrix):
    return ((matrix[0, 0] - matrix[1, 1]) / 0.5).real


# The spinors solve the Dirac equation: fourth-order finite differences.
x_test = 0.6
points = np.array([[1.0, -0.7, 2.0], [0.8, 1.5, -1.1], [-0.9, 0.6, 1.7]])
h = 0.01
psi0 = spinors(x_test, points)
radius = np.sqrt(np.sum(points**2, axis=0))
h_psi = np.einsum('ab,jbn->jan', beta, psi0) - x_test / radius * psi0
for k in range(3):
    step = np.zeros((3, 1))
    step[k] = h
    slope = (8 * (spinors(x_test, points + step) - spinors(x_test, points - step))
             - spinors(x_test, points + 2 * step)
             + spinors(x_test, points - 2 * step)) / (12 * h)
    h_psi += -1j * np.einsum('ab,jbn->jan', alpha[k], slope)
residual = np.max(np.abs(h_psi - np.sqrt(1 - x_test**2) * psi0)) / np.max(np.abs(psi0))
assert residual < 1e-6

# Zeeman matrix by three-dimensional quadrature, two gauges, several charges.
charges = [1, 6, 20, 50, 82]
g_numeric = {}
for Z in charges:
    x = Z * fine
    overlap, zeeman, mean_beta, mean_r = quadrature_results(x)
    assert np.allclose(overlap, np.eye(2), atol=1e-9)
    for matrix in zeeman:
        assert abs(matrix[0, 1]) < 1e-9 and abs(matrix[0, 0] + matrix[1, 1]) < 1e-9
        assert abs(g_from_matrix(matrix) - breit_g(x)) < 1e-9
    gam = np.sqrt(1 - x**2)
    assert abs(mean_beta - gam) < 1e-9
    assert abs(mean_r * 2 * x / (2 * gam + 1) - 1) < 1e-9
    g_numeric[Z] = g_from_matrix(zeeman[0])

# Series coefficients extracted from the quadrature values of g.
x_small = 0.05
g_small = g_from_matrix(quadrature_results(x_small)[1][0])
coefficient2 = (g_small - 2) / x_small**2
coefficient4 = (coefficient2 + 2 / 3) / x_small**2
assert abs(coefficient2 + 2 / 3) < 1e-3   # remainder is of order x_small^2
assert abs(coefficient4 + 1 / 6) < 1e-3   # remainder is of order x_small^2

# Softened Coulomb potential: solve for the lowest s1/2 state by shooting.
strength, soft = 0.6, 1.0
r_start, r_match, r_end = 1e-4, 2.0, 50.0


def radial_rhs(r, y, energy):
    """y: r*upper, r*lower, and running integrals of upper^2, lower^2, r*product."""
    big, small = y[:2]
    kinetic = energy + strength / np.sqrt(r * r + soft**2)
    return [big / r - (kinetic + 1) * small, -small / r + (kinetic - 1) * big,
            big**2, small**2, r * big * small]


def shoot(energy):
    options = dict(args=(energy,), method='DOP853', rtol=1e-10, atol=1e-14)
    start = [r_start, (energy - 1 + strength / soft) * r_start**2 / 3, 0, 0, 0]
    decay = np.sqrt(1 - energy**2)
    end = [1e-6, 1e-6 * decay / (1 + energy), 0, 0, 0]
    out = solve_ivp(radial_rhs, (r_start, r_match), start, **options).y[:, -1]
    inn = solve_ivp(radial_rhs, (r_end, r_match), end, **options).y[:, -1]
    return out, inn


def mismatch(energy):
    out, inn = shoot(energy)
    return out[0] * inn[1] - out[1] * inn[0]


soft_energy = brentq(mismatch, 0.80, 0.94, xtol=1e-12)
out, inn = shoot(soft_energy)
integrals = out[2:] - inn[2:] * (out[0] / inn[0])**2
soft_norm = integrals[0] + integrals[1]
soft_beta = (integrals[0] - integrals[1]) / soft_norm
soft_g = 8 / 3 * integrals[2] / soft_norm
soft_g_beta = 2 / 3 * (1 + 2 * soft_beta)
assert abs(soft_g - soft_g_beta) < 1e-6
assert abs(soft_beta - soft_energy) > 1e-2   # here <beta> and E really differ

# Worked example: hydrogen-like tin, with the lower weight from quadrature.
Z = 50
x = Z * fine
gam = np.sqrt(1 - x**2)
ratio = x / (1 + gam)
overlap, zeeman, mean_beta, mean_r = quadrature_results(x)
lower_weight = (1 - mean_beta) / 2
radial_integral = ratio / (1 + ratio**2) * mean_r
assert abs(8 / 3 * radial_integral - g_numeric[Z]) < 1e-9
assert abs(2 - 8 / 3 * lower_weight - g_numeric[Z]) < 1e-9
mu_b = const.e * const.hbar / (2 * const.m_e)
field = 1.0
frequency = g_numeric[Z] * mu_b * field / const.h / 1e9
frequency_free = 2 * mu_b * field / const.h / 1e9

print(f"fine-structure constant alpha = {fine:.9f} (dimensionless)")
print(f"Dirac-equation relative residual at x = {x_test}: {residual:.1e}")
print("Hydrogen-like tin, Z = 50, point nucleus:")
print(f"  x = Z alpha = {x:.6f}")
print(f"  gamma = E/(m c^2) = {gam:.6f}")
print(f"  lower/upper radial ratio a = {ratio:.6f}")
print(f"  weight of lower components w = {lower_weight:.6f}")
print(f"  <r> = {mean_r:.6f} reduced Compton wavelengths")
print(f"  radial integral I = {radial_integral:.6f} reduced Compton wavelengths")
print(f"  g by 3D quadrature, symmetric gauge = {g_from_matrix(zeeman[0]):.8f}")
print(f"  g by 3D quadrature, Landau gauge    = {g_from_matrix(zeeman[1]):.8f}")
print(f"  g by closed formula                 = {breit_g(x):.8f}")
print(f"  magnetic field = {field:.1f} T")
print(f"  Zeeman splitting / h = {frequency:.5f} GHz")
print(f"  same splitting with g = 2: {frequency_free:.5f} GHz")
print("Z, x, exact g, 2-(2/3)x^2, 2-(2/3)x^2-(1/6)x^4 (dimensionless):")
for Z in charges:
    x = Z * fine
    one = 2 - 2 / 3 * x**2
    two = one - x**4 / 6
    print(f"  {Z:2d}  {x:.6f}  {g_numeric[Z]:.8f}  {one:.8f}  {two:.8f}")
print(f"Series coefficients extracted from quadrature at x = {x_small}:")
print(f"  of x^2: {coefficient2:.6f} (includes remainder of order x^2)")
print(f"  of x^4: {coefficient4:.6f} (includes remainder of order x^2)")
print(f"Softened Coulomb potential, strength {strength}, softening length {soft}")
print("  (length in reduced Compton wavelengths):")
print(f"  E/(m c^2) = {soft_energy:.6f}, <beta> = {soft_beta:.6f}")
print(f"  g from radial integral = {soft_g:.7f}")
print(f"  g from (2/3)(1+2<beta>) = {soft_g_beta:.7f}")
print(f"  (2/3)(1+2E/(m c^2)), not valid here = {2 / 3 * (1 + 2 * soft_energy):.7f}")
anomaly = fine / np.pi
z_equal = brentq(lambda z: 2 - breit_g(z * fine) - anomaly, 1, 50)
print(f"Leading free-electron anomaly alpha/pi = {anomaly:.7f} (dimensionless)")
print(f"Binding correction 2-g equals alpha/pi at Z = {z_equal:.2f}")
print("all good")
```

Output:

```
fine-structure constant alpha = 0.007297353 (dimensionless)
Dirac-equation relative residual at x = 0.6: 3.7e-09
Hydrogen-like tin, Z = 50, point nucleus:
  x = Z alpha = 0.364868
  gamma = E/(m c^2) = 0.931059
  lower/upper radial ratio a = 0.188947
  weight of lower components w = 0.034470
  <r> = 3.922133 reduced Compton wavelengths
  radial integral I = 0.715530 reduced Compton wavelengths
  g by 3D quadrature, symmetric gauge = 1.90807921
  g by 3D quadrature, Landau gauge    = 1.90807921
  g by closed formula                 = 1.90807921
  magnetic field = 1.0 T
  Zeeman splitting / h = 26.70594 GHz
  same splitting with g = 2: 27.99249 GHz
Z, x, exact g, 2-(2/3)x^2, 2-(2/3)x^2-(1/6)x^4 (dimensionless):
   1  0.007297  1.99996450  1.99996450  1.99996450
   6  0.043784  1.99872135  1.99872197  1.99872135
  20  0.145947  1.98572320  1.98579964  1.98572402
  50  0.364868  1.90807921  1.91124774  1.90829388
  82  0.598383  1.73494702  1.76129193  1.73992385
Series coefficients extracted from quadrature at x = 0.05:
  of x^2: -0.667084 (includes remainder of order x^2)
  of x^4: -0.166875 (includes remainder of order x^2)
Softened Coulomb potential, strength 0.6, softening length 1.0
  (length in reduced Compton wavelengths):
  E/(m c^2) = 0.876771, <beta> = 0.921695
  g from radial integral = 1.8955936
  g from (2/3)(1+2<beta>) = 1.8955936
  (2/3)(1+2E/(m c^2)), not valid here = 1.8356950
Leading free-electron anomaly alpha/pi = 0.0023228 (dimensionless)
Binding correction 2-g equals alpha/pi at Z = 8.09
all good
```
